# Control-variate averaging of hybrid gaps over amorphous cells: test program

```python
"""
Result under test: N independent amorphous cells have semilocal gaps X; a subset
of n cells, chosen without regard to the gaps, also has hybrid gaps Y.
The control-variate mean
    T = mean_n(Y) - slope * (mean_n(X) - mean_N(X))
with the best fixed slope cov(X,Y)/var(X) has variance
    var(Y)/n * F,   F = 1 - rho^2 (1 - n/N),   rho = correlation of X and Y.
Energies are in eV. Model parameters are round values, not computed gaps.
"""
from fractions import Fraction as Fr
from itertools import product
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.stats import norm


def variance_factor(rho_squared, n, N, slope_error=0):
    """Variance relative to hybrid sampling alone; slope = best*(1+slope_error)."""
    return 1 - rho_squared * (1 - n / N) * (1 - slope_error**2)


# ---- Exact enumeration of a small, non-normal, nonlinear ensemble ----------
toy_states = [(0, 1, Fr(1, 6)), (1, 1, Fr(1, 6)), (1, 3, Fr(1, 6)),
              (2, 4, Fr(1, 3)), (4, 5, Fr(1, 6))]      # (X, Y, probability)
toy_n, toy_N = Fr(2), Fr(5)


def toy_mean(function):
    return sum(p * function(x, y) for x, y, p in toy_states)


toy_mx, toy_my = toy_mean(lambda x, y: x), toy_mean(lambda x, y: y)
toy_vx = toy_mean(lambda x, y: (x - toy_mx)**2)
toy_vy = toy_mean(lambda x, y: (y - toy_my)**2)
toy_cov = toy_mean(lambda x, y: (x - toy_mx) * (y - toy_my))
toy_slope = toy_cov / toy_vx
toy_rho2 = toy_cov**2 / (toy_vx * toy_vy)


def enumerate_estimator(slope, pick_lowest_x=False):
    """Mean and variance of T, and mean square of T minus the pool mean of Y."""
    first = second = pool_square = Fr(0)
    for cells in product(toy_states, repeat=int(toy_N)):
        weight = Fr(1)
        for cell in cells:
            weight *= cell[2]
        if pick_lowest_x:
            cells = sorted(cells, key=lambda cell: cell[0])
        subset = cells[:int(toy_n)]
        x_subset = sum(c[0] for c in subset) / toy_n
        y_subset = sum(c[1] for c in subset) / toy_n
        x_pool = sum(c[0] for c in cells) / toy_N
        y_pool = sum(c[1] for c in cells) / toy_N
        estimate = y_subset - slope * (x_subset - x_pool)
        first += weight * estimate
        second += weight * estimate**2
        pool_square += weight * (estimate - y_pool)**2
    return first, second - first**2, pool_square


for slope_error in (Fr(0), Fr(-1), Fr(1, 2), Fr(3, 2)):
    mean_T, var_T, pool_T = enumerate_estimator(toy_slope * (1 + slope_error))
    assert mean_T == toy_my
    assert var_T == toy_vy / toy_n * variance_factor(
        toy_rho2, toy_n, toy_N, slope_error)
    if slope_error == 0:
        toy_best_variance = var_T
        assert pool_T == (1 - toy_rho2) * toy_vy * (1 / toy_n - 1 / toy_N)
    else:
        assert var_T > toy_best_variance
    if slope_error == Fr(3, 2):
        assert var_T > toy_vy / toy_n          # a bad slope does harm
toy_selection_bias = enumerate_estimator(toy_slope, True)[0] - toy_my
assert abs(toy_selection_bias) > Fr(1, 20)

# ---- Example parameters ---------------------------------------------------
mean_x, mean_y = 4.0, 5.6
sigma_x, sigma_y = 0.16, 0.20
rho, n, N = 0.9, 20, 200
cost_ratio = 50.0                 # hybrid cost / semilocal cost per cell
exchange_fraction = 0.25
best_slope = rho * sigma_y / sigma_x
F = variance_factor(rho**2, n, N)
error_hybrid = sigma_y / np.sqrt(n)
error_control = error_hybrid * np.sqrt(F)

# ---- Best linear unbiased estimate by generalized least squares -----------
covariance = np.zeros((n + N, n + N))
covariance[:n, :n] = sigma_y**2 * np.eye(n)
covariance[n:, n:] = sigma_x**2 * np.eye(N)
for i in range(n):
    covariance[i, n + i] = covariance[n + i, i] = rho * sigma_x * sigma_y
design = np.zeros((n + N, 2))
design[:n, 0] = 1
design[n:, 1] = 1
gls_covariance = np.linalg.inv(design.T @ np.linalg.solve(covariance, design))
gls_factor = gls_covariance[0, 0] / (sigma_y**2 / n)
assert abs(gls_factor - F) < 1e-10

# ---- Slope fitted on the same n cells: Monte Carlo, jointly normal gaps ----
F_fitted = F + (1 - rho**2) * (1 - n / N) / (n - 3)
rng = np.random.default_rng(12345)
replicas = 400000
x = rng.standard_normal((replicas, n))
y = rho * x + np.sqrt(1 - rho**2) * rng.standard_normal((replicas, n))
x_rest = rng.standard_normal(replicas) / np.sqrt(N - n)
x_bar, y_bar = x.mean(axis=1), y.mean(axis=1)
x_pool = (n * x_bar + (N - n) * x_rest) / N
x -= x_bar[:, None]
y -= y_bar[:, None]
sxx = np.einsum('ij,ij->i', x, x)
syy = np.einsum('ij,ij->i', y, y)
sxy = np.einsum('ij,ij->i', x, y)
F_monte_carlo = n * np.var(y_bar - sxy / sxx * (x_bar - x_pool))
# statistical error of a variance from 400000 replicas is about 0.2 percent
assert abs(F_monte_carlo / F_fitted - 1) < 0.01
assert F_monte_carlo > 1.02 * F
half_width = 1.96 / np.sqrt(n - 3)
sample_rho = sxy / np.sqrt(sxx * syy)
coverage = np.mean(np.abs(np.arctanh(sample_rho) - np.arctanh(rho)) < half_width)
assert abs(coverage - 0.95) < 0.01
rho_low, rho_high = np.tanh(np.arctanh(rho) + half_width * np.array([-1, 1]))
del x, y

# ---- Unit slope: rigid shift by the mean hybrid-semilocal difference -------
F_unit_slope = variance_factor(rho**2, n, N, 1 / best_slope - 1)

# ---- Comparison at equal computing cost -----------------------------------


def equal_cost_factor(ratio):
    """Variance relative to spending the same budget on hybrid gaps alone."""
    return (1 + 1 / (ratio * cost_ratio)) * variance_factor(rho**2, ratio, 1.0)


best_ratio = np.sqrt((1 - rho**2) / (rho**2 * cost_ratio))
best_cost_factor = (np.sqrt(1 - rho**2) + rho / np.sqrt(cost_ratio))**2
search = minimize_scalar(equal_cost_factor, bounds=(1e-3, 1), method='bounded',
                         options={'xatol': 1e-9})
assert abs(search.x - best_ratio) < 1e-5
assert abs(search.fun - best_cost_factor) < 1e-9
# each new structure costs as much as one hybrid gap
structure_cost = cost_ratio
budget = n * cost_ratio + N * (1 + structure_cost)
hybrid_only_cells = budget / (cost_ratio + structure_cost)
F_costly_structures = F * hybrid_only_cells / n
assert F_costly_structures > 1

# ---- Serial correlation along one trajectory, hybrid on every 10th cell ---
# All correlations are assumed to decay to zero along the trajectory. In a solid
# glass a frozen part of the deviation can persist, and it does not average out.
neighbour_correlation = 0.5
spacing = N // n
lags = np.abs(np.subtract.outer(np.arange(N), np.arange(N)))
kernel = neighbour_correlation**lags
weight_y = np.zeros(N)
weight_y[::spacing] = 1 / n
weight_x = best_slope * (1 / N - weight_y)
serial_variance = (sigma_y**2 * weight_y @ kernel @ weight_y
                   + sigma_x**2 * weight_x @ kernel @ weight_x
                   + 2 * rho * sigma_x * sigma_y * weight_y @ kernel @ weight_x)
F_serial = serial_variance / (sigma_y**2 / n)


def inflation(count, correlation):
    k = np.arange(1, count)
    return 1 + 2 * np.sum((1 - k / count) * correlation**k)


inflation_n = inflation(n, neighbour_correlation**spacing)
inflation_N = inflation(N, neighbour_correlation)
assert abs(F_serial - (1 - rho**2) * inflation_n
           - rho**2 * n / N * inflation_N) < 1e-10

# ---- Errors of the target itself, untouched by sampling -------------------
# Doubled cell = two independent halves; the two band edges are independent,
# localized and normal, each with variance sigma_y^2/2; the gap takes the
# lower conduction edge and the higher valence edge.
mean_lower_edge = quad(lambda z: 2 * z * norm.pdf(z) * norm.sf(z), -10, 10)[0]
doubling_shift = 2 * sigma_y / np.sqrt(2) * mean_lower_edge
assert abs(doubling_shift + sigma_y * np.sqrt(2 / np.pi)) < 1e-8
fraction_change = 0.05
exchange_shift = (mean_y - mean_x) / exchange_fraction * fraction_change

# ---- One synthetic data set worked through --------------------------------
draw = np.random.default_rng(7)
zx = draw.standard_normal(N)
zy = rho * zx[:n] + np.sqrt(1 - rho**2) * draw.standard_normal(n)
data_x, data_y = mean_x + sigma_x * zx, mean_y + sigma_y * zy
data_estimate = data_y.mean() - best_slope * (data_x[:n].mean() - data_x.mean())

# ---- Output ---------------------------------------------------------------
print("EXACT TOY ENSEMBLE (n=2, N=5)")
print("rho squared:", toy_rho2, " best slope:", toy_slope)
print("variance of hybrid mean alone (eV^2):", toy_vy / toy_n)
print("variance of control-variate mean (eV^2):", toy_best_variance)
print("variance factor:", toy_best_variance / (toy_vy / toy_n))
print(f"bias if lowest-X cells are chosen: {float(toy_selection_bias):.4f} eV")
print("EXAMPLE INPUT")
print(f"mean gaps, semilocal and hybrid: {mean_x:.2f}, {mean_y:.2f} eV")
print(f"spreads, semilocal and hybrid: {sigma_x:.2f}, {sigma_y:.2f} eV")
print(f"rho = {rho}, n = {n}, N = {N}, cost ratio = {cost_ratio:.0f}")
print("MAIN RESULT")
print(f"best slope: {best_slope:.4f}")
print(f"variance factor F: {F:.4f}")
print(f"same factor from generalized least squares: {gls_factor:.4f}")
print(f"limit of F for N to infinity: {1 - rho**2:.4f}")
print(f"standard error, hybrid alone: {error_hybrid:.4f} eV")
print(f"standard error, control variate: {error_control:.4f} eV")
print(f"hybrid gaps alone needed for that error: {n / F:.1f}")
print(f"pool part of F: {n / N:.4f}")
print(f"prediction part of F: {(1 - rho**2) * (1 - n / N):.4f}")
print("ONE SYNTHETIC DATA SET")
print(f"hybrid mean of n cells: {data_y.mean():.4f} eV")
print(f"semilocal mean of n cells: {data_x[:n].mean():.4f} eV")
print(f"semilocal mean of N cells: {data_x.mean():.4f} eV")
print(f"control-variate estimate: {data_estimate:.4f} eV")
print("SLOPE AND CORRELATION NOT KNOWN EXACTLY (JOINTLY NORMAL GAPS)")
print(f"factor with fitted slope, formula: {F_fitted:.4f}")
print(f"factor with fitted slope, Monte Carlo: {F_monte_carlo:.4f}")
print(f"factor with slope 1: {F_unit_slope:.4f}")
print(f"95% interval if sample rho = {rho}: {rho_low:.3f} to {rho_high:.3f}")
print(f"Monte Carlo coverage of such intervals: {coverage:.4f}")
print(f"F at the interval ends: {variance_factor(rho_low**2, n, N):.3f}, "
      f"{variance_factor(rho_high**2, n, N):.3f}")
print("EQUAL COST")
print(f"equal-cost factor at n/N = {n / N:.2f}: {equal_cost_factor(n / N):.4f}")
print(f"best n/N: {best_ratio:.4f}, factor there: {best_cost_factor:.4f}")
print(f"structure cost in semilocal-gap units: {structure_cost:.0f}")
print(f"hybrid-only cells for the same budget: {hybrid_only_cells:.1f}")
print(f"equal-cost factor with that structure cost, n and N as input: {F_costly_structures:.3f}")
print("SERIAL CORRELATION")
print(f"neighbour correlation: {neighbour_correlation}, hybrid every {spacing}th")
print(f"variance inflation, n and N means: {inflation_n:.4f}, {inflation_N:.4f}")
print(f"factor relative to n independent hybrid gaps: {F_serial:.4f}")
print("ERRORS THAT SAMPLING DOES NOT REDUCE")
print(f"gap shift on doubling the cell (model): {doubling_shift:.4f} eV")
print(f"gap shift for exchange fraction +{fraction_change}: "
      f"{exchange_shift:.4f} eV")
print("verified")
```

Output:

```
EXACT TOY ENSEMBLE (n=2, N=5)
rho squared: 75/98  best slope: 15/14
variance of hybrid mean alone (eV^2): 7/6
variance of control-variate mean (eV^2): 53/84
variance factor: 53/98
bias if lowest-X cells are chosen: -0.1578 eV
EXAMPLE INPUT
mean gaps, semilocal and hybrid: 4.00, 5.60 eV
spreads, semilocal and hybrid: 0.16, 0.20 eV
rho = 0.9, n = 20, N = 200, cost ratio = 50
MAIN RESULT
best slope: 1.1250
variance factor F: 0.2710
same factor from generalized least squares: 0.2710
limit of F for N to infinity: 0.1900
standard error, hybrid alone: 0.0447 eV
standard error, control variate: 0.0233 eV
hybrid gaps alone needed for that error: 73.8
pool part of F: 0.1000
prediction part of F: 0.1710
ONE SYNTHETIC DATA SET
hybrid mean of n cells: 5.5261 eV
semilocal mean of n cells: 3.9494 eV
semilocal mean of N cells: 3.9789 eV
control-variate estimate: 5.5593 eV
SLOPE AND CORRELATION NOT KNOWN EXACTLY (JOINTLY NORMAL GAPS)
factor with fitted slope, formula: 0.2811
factor with fitted slope, Monte Carlo: 0.2807
factor with slope 1: 0.2800
95% interval if sample rho = 0.9: 0.760 to 0.960
Monte Carlo coverage of such intervals: 0.9508
F at the interval ends: 0.480, 0.170
EQUAL COST
equal-cost factor at n/N = 0.10: 0.3252
best n/N: 0.0685, factor there: 0.3172
structure cost in semilocal-gap units: 50
hybrid-only cells for the same budget: 112.0
equal-cost factor with that structure cost, n and N as input: 1.518
SERIAL CORRELATION
neighbour correlation: 0.5, hybrid every 10th
variance inflation, n and N means: 1.0019, 2.9800
factor relative to n independent hybrid gaps: 0.4317
ERRORS THAT SAMPLING DOES NOT REDUCE
gap shift on doubling the cell (model): -0.1596 eV
gap shift for exchange fraction +0.05: 0.3200 eV
verified
```
